# Capture Number of a Circular Island in a Circular Cell

## Definitions and conventions

During submonolayer growth, atoms land on a terrace, diffuse as adatoms and attach to islands. Rate equations replace the spatial problem by a mean adatom density and a capture number. The number has a meaning once the cell, the source and the averaging area are stated.

Take one island of radius \(r_0\), one layer high, at the centre of a cell of radius \(R\). The cell is the capture zone: in the steady state the island edge captures as many adatoms as land on the free part of the cell. In a regular array of identical cells single adatoms do cross the boundaries, but the net flux through them is zero. Write

\[
A=\pi R^2,\qquad Z=\frac{r_0^2}{R^2},\qquad 0<Z<1 .
\]

Thus \(Z\) is the covered fraction. Atoms arrive uniformly at rate \(F\) per area, and the isotropic diffusion coefficient is \(D\). The adatom density is \(n(r)\) on the free annulus \(r_0<r<R\) and is set to zero on the covered disc. The whole-cell mean is

\[
\bar n=\frac1A\int_{r_0}^{R}n(r)\,2\pi r\,dr .
\]

If \(J\) is the number of adatoms per second that diffuse into the island edge, the dimensionless capture number \(\sigma\) is defined by

\[
J=\sigma D\bar n .
\]

Atoms that land on top of the island are not part of \(J\), even if they later descend and enlarge it.

The basic model has an absorbing edge, \(n(r_0)=0\), and no flux through the cell boundary, \(n'(R)=0\). The profile is taken as steady at the current island size. Desorption, detachment and new nucleation are left out. The result to be obtained is

\[
\boxed{\;\sigma=\frac{4\pi(1-Z)}{-\ln Z-\tfrac12(1-Z)(3-Z)}\;}
\]

## Simple case: a straight strip

Let a free strip have width \(w\), an absorbing edge at \(x=0\) and a no-flux edge at \(x=w\). In the steady state, diffusion and deposition balance:

\[
Dn''+F=0 .
\]

Integrating once gives \(n'=-Fx/D+C\). The condition \(n'(w)=0\) fixes \(C=Fw/D\), so

\[
n'=\frac FD(w-x),\qquad n=\frac FD\left(wx-\frac{x^2}{2}\right),
\]

where \(n(0)=0\) removes the second constant. The mean over the strip is

\[
\frac1w\int_0^w n\,dx=\frac{F}{Dw}\left(\frac{w^3}{2}-\frac{w^3}{6}\right)=\frac{Fw^2}{3D}.
\]

The current into the edge, per unit length, is \(Dn'(0)=Fw\): every atom that lands on the strip is captured. The density depends on how far atoms must travel, while the current is fixed by the area that collects them. The narrow annulus left around a large island must reproduce this strip.

## The circular cell

The outward diffusive flux is \(-Dn'\). Particle balance on a thin ring therefore gives

\[
\frac Dr\frac{d}{dr}\left(r\frac{dn}{dr}\right)+F=0 .
\]

Multiply by \(r/D\) and integrate from \(r\) to \(R\). Since \(n'(R)=0\),

\[
0-rn'(r)=-\frac{F}{2D}(R^2-r^2),
\qquad
n'(r)=\frac{F}{2D}\left(\frac{R^2}{r}-r\right).
\]

Integrating from \(r_0\), where \(n=0\), gives

\[
n(r)=\frac{F}{2D}\left[R^2\ln\frac r{r_0}-\frac{r^2-r_0^2}{2}\right]
=\frac{F}{4D}\left[r_0^2-r^2+2R^2\ln\frac r{r_0}\right].
\]

The slope is positive for \(r<R\), so adatoms flow inward. The inward current at the island is

\[
J=2\pi r_0Dn'(r_0)=\pi F(R^2-r_0^2)=FA(1-Z),
\]

which is the deposition rate on the free area, as for the strip.

### The whole-cell mean

Insert the profile into the definition of \(\bar n\):

\[
\bar n=\frac{2}{R^2}\frac{F}{4D}\,I,\qquad
I=\int_{r_0}^{R}r\left[r_0^2-r^2+2R^2\ln\frac r{r_0}\right]dr .
\]

The first two terms of \(I\) are

\[
\frac{r_0^2(R^2-r_0^2)}2=\frac{R^4}{2}Z(1-Z),
\qquad
-\frac{R^4-r_0^4}{4}=-\frac{R^4}{4}(1-Z^2).
\]

For the logarithm, integration by parts gives \(\int r\ln(r/r_0)\,dr=\tfrac12r^2\ln(r/r_0)-\tfrac14r^2\). The third term is then

\[
R^4\ln\frac R{r_0}-\frac{R^2(R^2-r_0^2)}2
=-\frac{R^4}{2}\ln Z-\frac{R^4}{2}(1-Z),
\]

because \(\ln(R/r_0)=-\tfrac12\ln Z\). Define \(B=2I/R^4\). Adding the terms,

\[
\begin{aligned}
B&=Z(1-Z)-\tfrac12(1-Z)(1+Z)-\ln Z-(1-Z)\\
&=-\ln Z-(1-Z)\left[1+\tfrac12(1+Z)-Z\right]\\
&=-\ln Z-\tfrac12(1-Z)(3-Z).
\end{aligned}
\]

Hence \(\bar n=FR^2B/(4D)\), and

\[
\sigma=\frac{J}{D\bar n}
=\frac{F\pi R^2(1-Z)}{FR^2B/4}
=\frac{4\pi(1-Z)}B .
\]

Both \(F\) and \(D\) cancel. In this model the capture number is set by geometry.

A two-dimensional finite-element solution of the diffusion problem was compared with this formula at \(Z=0.02\), 0.1, 0.4 and 0.8. The largest relative deviation was 0.023%.

### Which mean belongs in a rate equation

Averaging over the free area gives \(\bar n_{\rm free}=\bar n/(1-Z)\). The same current then requires

\[
\sigma_{\rm free}=\frac{J}{D\bar n_{\rm free}}=(1-Z)\sigma .
\]

For identical cells with island density \(N=1/A\), and while the profile stays close to its steady form, the whole-cell density obeys

\[
\frac{d\bar n}{dt}=F(1-Z)-\sigma DN\bar n .
\]

The source carries \(1-Z\) because atoms landing on the island do not enter \(\bar n\). At \(Z=0.8\) the two capture numbers are 799.5 and 159.9, so combining one with the other's density would give a current wrong by a factor of five.

## Limits of the coverage

**Small islands.** Expanding the product in \(B\),

\[
B=-\ln Z-\frac32+2Z-\frac{Z^2}{2}.
\]

As \(Z\to0\), the last two terms vanish and

\[
\sigma\to\frac{4\pi}{-\ln Z-3/2}.
\]

The logarithm reflects the slow approach of two-dimensional diffusion to a small target. At \(Z=0.1\) this limiting form gives 15.66, while the full result is 11.34. The limiting form is thus 38% too high relative to the full result. Dropping \(2Z-Z^2/2\) from \(B\) contributes a factor of 1.24, and replacing \(1-Z\) by 1 in the numerator contributes a factor of 1.11.

**A nearly filled cell.** Put \(e=1-Z\). Then

\[
-\ln(1-e)=e+\frac{e^2}{2}+\frac{e^3}{3}+\cdots,
\qquad
\frac{e(2+e)}2=e+\frac{e^2}{2}.
\]

The first two orders cancel, leaving \(B=e^3/3+\cdots\), and to leading order

\[
\sigma\to\frac{4\pi e}{e^3/3}=\frac{12\pi}{e^2}.
\]

Compare this with the strip. For a narrow annulus of width \(w\), \(e\simeq2w/R\). Its whole-cell mean is \(e\) times the strip mean, \(eFw^2/(3D)\), and its current is \(FAe\). Their ratio gives \(\sigma=3A/w^2=3\pi R^2/w^2=12\pi/e^2\), in agreement.

## Capture time and the role of the source

Let \(T\) be the mean time between landing on the free area and capture. In the steady state, the number of adatoms equals their arrival rate times their mean lifetime:

\[
A\bar n=JT,\qquad \sigma=\frac{J}{D\bar n}=\frac{A}{DT}.
\]

This form also defines the capture number on a lattice. For a square lattice with spacing \(a\) and total hop rate \(h\), \(D=a^2h/4\). If the cell has \(M\) sites and capture takes \(m\) hops on average, then \(A=Ma^2\), \(T=m/h\) and \(\sigma=4M/m\).

The value depends on where adatoms start. To see this, switch off deposition and wait until the slowest mode dominates. Let \(\phi_j\) be orthonormal modes on the free area, with \(-\nabla^2\phi_j=k_j^2\phi_j\) and the same boundary conditions as \(n\). The slowest mode decays at rate \(Dk_1^2\), so \(J=Dk_1^2A\bar n\) and

\[
\sigma_{\rm decay}=Ak_1^2 .
\]

For steady deposition, write \(n=\sum_jc_j\phi_j\) and \(s_j=\int\phi_j\,dA\). Projecting \(D\nabla^2n+F=0\) on \(\phi_j\) gives \(c_j=Fs_j/(Dk_j^2)\). Therefore \(A\bar n=(F/D)\sum_js_j^2/k_j^2\). Completeness gives \(\sum_js_j^2=A(1-Z)\), the squared norm of the constant function 1. Dividing \(D\bar n\) by \(J=FA(1-Z)\),

\[
\frac1\sigma=\sum_j\frac{p_j}{Ak_j^2},
\qquad p_j=\frac{s_j^2}{A(1-Z)},\qquad \sum_jp_j=1 .
\]

Since \(k_j\ge k_1\), the weighted mean cannot exceed \(1/(Ak_1^2)\), and \(\sigma\ge\sigma_{\rm decay}\). At \(Z=0.1\) the values are 11.34 and 10.30. Uniform deposition keeps supplying atoms close to the island, whereas the last surviving population is weighted further out.

## Generalizing the island edge

**Slow attachment.** Replace the absorbing condition by \(n(r_0)=Ln'(r_0)\), where \(L\) is a length. The current is still \(FA(1-Z)\), so the slope is unchanged and the whole profile rises by

\[
Ln'(r_0)=\frac{LJ}{2\pi r_0D}.
\]

The rise occupies the fraction \(1-Z\) of the cell. Adding it to \(\bar n=J/(\sigma D)\) and dividing by \(J/D\) gives

\[
\frac1{\sigma_L}=\frac1\sigma+\frac{(1-Z)L}{2\pi r_0}.
\]

To estimate \(L\), consider a straight edge along a lattice row. Let the last hop have an extra barrier \(E_b\), and let \(n_1\) be the density one spacing from the edge. The attachment flux \(Dn_1e^{-E_b/kT}/a\) must equal \(Dn'\), so \(n_1=an'e^{E_b/kT}\). Linear extrapolation back by \(a\) gives \(n(r_0)=n_1-an'\), hence

\[
L=a\left(e^{E_b/kT}-1\right).
\]

For \(E_b=0\), \(L=0\) and the basic result returns.

**Detachment.** If exchange with the island holds the edge density at \(n_{\rm eq}\), the constant \(n_{\rm eq}\) is added to the profile. It carries no current, so

\[
J=\sigma D\left[\bar n-(1-Z)n_{\rm eq}\right].
\]

The same \(\sigma\) now multiplies the excess density. Using the total density would overestimate capture.

**Anisotropic diffusion.** For coefficients \(D_x,D_y\), set \(X=x(D_y/D_x)^{1/4}\) and \(Y=y(D_x/D_y)^{1/4}\). This map preserves area, and

\[
D_x\partial_x^2+D_y\partial_y^2=\sqrt{D_xD_y}\,(\partial_X^2+\partial_Y^2).
\]

The formula therefore holds with \(D=\sqrt{D_xD_y}\) if island and cell are concentric circles in \((X,Y)\). In real space they are similar ellipses with axis ratio \(\sqrt{D_x/D_y}\), longer along the fast direction. A circular island in a circular cell does not meet this condition.

## Numbers for GaAs(001) growth

Consider Ga adatoms at 850 K and a growth rate of 0.1 monolayer per second. These are rough conditions for molecular-beam epitaxy. The hop barrier of 1.30 eV, the attempt rate of \(10^{13}\) s\(^{-1}\) and the island density of 0.010 nm\(^{-2}\) are model inputs of plausible size. Take \(Z=0.10\).

The hop length is \(a=0.3995\) nm and the site density is \(1/a^2=6.265\) nm\(^{-2}\), so \(F=0.6265\) nm\(^{-2}\) s\(^{-1}\). With \(kT=0.07325\) eV,

\[
D=\frac{a^2}{4}\,10^{13}\,e^{-1.30/0.07325}\ {\rm s^{-1}}=7.82\times10^3\ {\rm nm^2/s}.
\]

The cell area is 100 nm\(^2\), giving \(R=5.642\) nm and \(r_0=1.784\) nm. Then

\[
B=2.3026-\frac{0.9\times2.9}{2}=0.9976,\qquad
\sigma=\frac{4\pi\times0.9}{0.9976}=11.34,
\]

\[
\bar n=\frac{0.6265\times5.642^2}{4\times7818}\times0.9976
=6.36\times10^{-4}\ {\rm nm^{-2}},
\]

or \(6.36\times10^{10}\) cm\(^{-2}\). The edge current is \(0.6265\times100\times0.9=56.4\) atoms/s, and the mean capture time is \(100/(11.34\times7818)\) s, or 1.13 ms. The cell holds 0.064 adatoms on average: it is usually empty, and \(\bar n\) is a time or ensemble average.

### What the neglected effects change

Each change below is taken separately, with the other inputs held fixed. The changes should not simply be added.

**Lattice and cell shape.** A square continuum cell of the same area lowers \(\sigma\) by 2.3%. A periodic lattice cell of \(25\times25\) sites with 61 island sites has \(Z=0.0976\), where the formula gives 11.15. The lattice value depends on the capture rule. If an adatom is captured only when it hops onto an island site, \(\sigma=9.60\), a reduction of 14%. If it is captured as soon as it reaches a site next to the island, \(\sigma=13.30\), an increase of 19%. Both figures include the square shape. With the shape effect removed, the deviation under the first rule is \(-2.9\%\) for 101 sites per side and \(-1.6\%\) for 201, and under the second rule it is \(+5.1\%\) and \(+2.3\%\). It shrinks as the lattice is refined, but its sign is set by the rule.

On a lattice the position of the island edge is ambiguous by a fraction of a spacing, and \(\sigma\) is sensitive to it. Since \(dB/dZ=-(1-Z)^2/Z\),

\[
\frac{d\ln\sigma}{d\ln Z}=-\frac{Z}{1-Z}+\frac{(1-Z)^2}{B}=0.70
\]

at \(Z=0.1\). An inward shift of \(a/2\) changes \(\ln Z\) by \(-a/r_0=-0.224\), which lowers \(\sigma\) by about 16% to first order. This measures the sensitivity to the edge position; it does not establish the cause of the lattice deviation.

**Anisotropy.** For an assumed \(D_x/D_y=4\), with island and cell kept circular and \(\sqrt{D_xD_y}\) held fixed, \(\sigma\) falls by 8.4%. This figure belongs to the no-flux circle, which is not a symmetry boundary for anisotropic diffusion. In a periodic square array of the same circular islands, the same anisotropy lowers \(\sigma\) by 11.6% relative to the isotropic square cell.

**The island edge.** An assumed attachment barrier of 0.05 eV gives \(L=0.391\) nm and

\[
\frac1{\sigma_L}=0.0882+\frac{0.9\times0.391}{2\pi\times1.784}=0.1196,
\qquad \sigma_L=8.36,
\]

a reduction of 26%. A barrier smaller than \(kT\) matters here because \(L\) is not small beside \(r_0\). This estimate uses the \(L\) of a straight edge along a lattice row. A round island on a square lattice has a stepped edge with, on average, \(4/\pi\) times as many attachment bonds per length. If each bond has the same barrier, \(L\) is smaller by a factor of about \(\pi/4\), and the reduction becomes about 22%. On the \(25\times25\) lattice cell, with the barrier on the hop onto an island site, the reduction from 9.60 is 20%. Separately, an assumed adatom formation energy of 0.80 eV at the edge gives \(n_{\rm eq}=1.13\times10^{-4}\) nm\(^{-2}\) and adds 16% to \(\bar n\). In this estimate the energy must exceed about 0.83 eV for the addition to stay below 10%. Below about 0.67 eV the addition is larger than the original \(\bar n\); most adatoms then carry no net current, and the form with the excess density must be used. The assumed 0.80 eV does not show that detachment is weak on a real GaAs(001) surface.

**Desorption and nucleation.** With an assumed desorption energy of 2.5 eV, a fraction of about \(2\times10^{-5}\) desorbs before capture. For nucleation, take the mean-field pair rate \(3D\int n^2dA\), where 3 is an assumed capture number for two adatoms. It gives 1.16 pairs per second in the cell. The atoms used are 4.1% of the edge current, so their effect on the current is modest. Yet 0.12 new pairs form per cell while \(Z\) grows by 0.01, which takes 0.1 s if atoms landing on the island also join it. If these pairs survive, the set of capture zones does not stay fixed for long.

**Motion of the edge.** If atoms landing on the island also join it, \(\dot Z=0.1\) s\(^{-1}\). Writing the steady profile as

\[
n=\frac{FR^2}{4D}\left[Z-\frac{r^2}{R^2}+2\ln\frac rR-\ln Z\right],
\]

its time derivative at fixed \(r\) is \((FR^2/4D)(1-1/Z)\dot Z\), which is uniform in space. Moving it to the source side of \(\partial_tn=D\nabla^2n+F\) replaces \(F\), to first order in \(\dot Z\), by

\[
F\left[1+\frac{R^2\dot Z}{4D}\left(\frac1Z-1\right)\right].
\]

The bracket exceeds one by about \(9\times10^{-4}\). This scales \(J\) and \(\bar n\) equally, so \(\sigma\) has no first-order change. The remaining relative change is of second order in \(\dot Z\), about \(-1.1\times10^{-7}\) here; a time-dependent solution with a moving edge gave a change of the same sign and order.

### Reading the model beside the real surface

GaAs(001) is reconstructed and anisotropic, and its growth also involves arsenic, whose kinetics are absent here. Real islands differ in shape and sit in unequal, irregular zones. The single hop barrier is an effective parameter: raising it by 0.1 eV at 850 K divides \(D\) by 3.9 and multiplies \(\bar n\) by 3.9 at fixed \(F\), \(R\) and \(Z\), while \(\sigma\) is unchanged. Among the changes in \(\sigma\) sized here, the largest concern the island edge. The assumed attachment barrier of 0.05 eV lowers \(\sigma\) by 20% to 26%, depending on how the edge is treated, and the lattice capture rule shifts it by \(-14\%\) or \(+19\%\). For islands only a few sites in radius, 11.34 is therefore a continuum reference value, and a prediction for a particular film needs its edge kinetics and lattice geometry.

## Values computed for the example and the checks

```
CAPTURE NUMBER (dimensionless)
Z = 0.01: whole-cell     3.981, free-area    3.941
Z = 0.05: whole-cell     7.487, free-area    7.113
Z = 0.10: whole-cell    11.337, free-area   10.203
Z = 0.20: whole-cell    20.540, free-area   16.432
Z = 0.40: whole-cell    55.322, free-area   33.193
Z = 0.80: whole-cell   799.502, free-area  159.900
largest finite-element deviation, four Z values: 0.023 %
small-Z limit formula used at Z = 0.1: 15.657
slowest-decay capture number at Z = 0.1: 10.295
EXAMPLE: rough GaAs(001) conditions
temperature: 850 K; kT: 0.07325 eV
cubic lattice constant: 0.565 nm; hop length: 0.3995 nm
hop barrier: 1.30 eV; attempt rate: 1.0e+13 1/s
site density: 6.265 nm^-2
growth rate: 0.10 ML/s; F: 0.6265 nm^-2 s^-1
diffusion coefficient D: 7.8183e+03 nm^2/s
island density: 0.010 nm^-2; cell area: 100.0 nm^2
covered fraction Z: 0.10; bracket B(Z): 0.99759
cell radius R: 5.642 nm; island radius r0: 1.784 nm
capture number sigma: 11.337
mean adatom density: 6.3615e-04 nm^-2 = 6.3615e+10 cm^-2
free-area mean density: 7.0684e-04 nm^-2
density at cell edge: 8.9442e-04 nm^-2
mean number of adatoms in cell: 0.0636
current into island edge: 56.387 atoms/s
mean capture time: 1.1282 ms
NEGLECTED EFFECTS at the example's numbers
lattice cell: 25 x 25 sites, Z = 0.0976
lattice sigma: 9.603; formula at that Z: 11.147
lattice change: -13.85 %
lattice error vs square continuum, 101 sites: -2.90 %
lattice error vs square continuum, 201 sites: -1.65 %
square cell sigma: 11.076; change: -2.31 %
assumed Dx/Dy: 4.0; sigma: 10.393; change: -8.33 %
assumed attachment barrier: 0.05 eV; L: 0.391 nm
sigma with that barrier: 8.361; change: -26.3 %
assumed adatom formation energy at edge: 0.80 eV
edge density neq: 1.131e-04 nm^-2
detachment adds to mean density: 16.0 %
formation energy for a 10 % addition: 0.834 eV
assumed desorption energy: 2.50 eV
fraction desorbed before capture: 1.70e-05
assumed adatom-pair capture number: 3.0
new pairs per cell: 1.157 1/s
adatoms lost to pairs / edge current: 4.10 %
new pairs per cell while Z grows by 0.01: 0.116
relative change of sigma from edge motion: -1.18e-07
```
